# The Zeldovich Factor for Spherical Crystal Nuclei and the Discrete Nucleation Rate: test program

```python
"""
Steady nucleation of spherical crystals: Zeldovich formula against discrete kinetics.

Result under test:
    J_Z = Z f* N0 exp(-W),  Z = sqrt(W/(3 pi))/n*,  W = (barrier)/(kB T)
    J   = 1 / sum_n 1/(f_n C_n) = J_Z [1 - 5/(36 W) + O(1/W^2)]
n   atoms in a cluster, n* at the top of the barrier
f_n attachment rate of one atom, proportional to the cluster surface
C_n N0 exp(-G(n)/(kB T)), reference distribution; N0 atoms per volume
J   nuclei per volume and time
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

kB, eV = const.k, const.e
pi = np.pi

# Round model parameters, rough regime of Ge2Sb2Te5
T_melt = 900.0        # K
T_work = 700.0        # K
latent = 5.0e8        # J/m^3
sigma0 = 0.05         # J/m^2
vol = 3.0e-29         # m^3 per atom
jump = 1.0e10         # 1/s per surface site
edge = 20e-9          # m, cube-shaped cell
delta_cp = 5.0e5      # J/(m^3 K), melt minus crystal, used only for sizing
N0 = 1.0 / vol


def driving(T):
    """Free energy gained per crystal volume, equal heat capacities."""
    return latent * (T_melt - T) / T_melt


def radius(n):
    return (3 * n * vol / (4 * pi)) ** (1 / 3)


def energy(n, T, sigma, drive):
    """Cluster free energy divided by kB T, from the geometry of a sphere."""
    return (4 * pi * radius(n) ** 2 * sigma - n * vol * drive) / (kB * T)


def attach(n):
    return jump * 4 * pi * radius(n) ** 2 / vol ** (2 / 3)


def critical(T, sigma, drive):
    """Closed forms for n* and W."""
    n_c = 32 * pi * sigma ** 3 / (3 * vol * drive ** 3)
    W = 16 * pi * sigma ** 3 / (3 * drive ** 2 * kB * T)
    return n_c, W


def zeldovich_rate(T, sigma, drive):
    n_c, W = critical(T, sigma, drive)
    Z = np.sqrt(W / (3 * pi)) / n_c
    return Z * attach(n_c) * N0 * np.exp(-W)


def discrete_rate(T, sigma, drive, reach=4.0):
    n_c, _ = critical(T, sigma, drive)
    n = np.arange(1, int(reach * n_c))
    return N0 / np.sum(np.exp(energy(n, T, sigma, drive)) / attach(n))


# ---- barrier found numerically, against the closed forms
drive0 = driving(T_work)
n_c, W = critical(T_work, sigma0, drive0)
Z = np.sqrt(W / (3 * pi)) / n_c


def g(n):
    return energy(n, T_work, sigma0, drive0)


top = minimize_scalar(lambda n: -g(n), bounds=(2, 1000), method="bounded",
                      options={"xatol": 1e-7})
assert abs(top.x / n_c - 1) < 1e-4
assert abs(-top.fun / W - 1) < 1e-9
h = 0.005 * top.x
curvature = (g(top.x + h) - 2 * g(top.x) + g(top.x - h)) / h ** 2
Z_numeric = np.sqrt(-curvature / (2 * pi))
assert abs(Z_numeric / Z - 1) < 1e-4

# ---- master equation with explicit attachment and detachment, sizes 2..M-1
M = int(4 * n_c)
sizes = np.arange(2, M)
f = attach(sizes)
loss = attach(sizes - 1) * np.exp(g(sizes) - g(sizes - 1))
A = np.diag(-(f + loss)) + np.diag(f[:-1], -1) + np.diag(loss[1:], 1)
source = np.zeros(len(sizes))
source[0] = attach(1) * N0 * np.exp(-g(1))
c_steady = np.linalg.solve(-A, source)
J_master = f[-1] * c_steady[-1]
J_sum = discrete_rate(T_work, sigma0, drive0)
J_zel = zeldovich_rate(T_work, sigma0, drive0)
assert abs(J_master / J_sum - 1) < 1e-7
assert abs(discrete_rate(T_work, sigma0, drive0, 3.0) / J_sum - 1) < 1e-5

# ---- occupation relative to the reference distribution at the barrier top
occupation = np.interp(n_c, sizes, c_steady / (N0 * np.exp(-g(sizes))))
occupation_formula = 0.5 - 1 / (3 * np.sqrt(3 * pi * W)) + Z / 2
assert abs(occupation - occupation_formula) < 0.003

# ---- replacing the sum by an integral costs almost nothing
integral = quad(lambda n: np.exp(g(n) - W) / attach(n), 0.5, M - 0.5,
                points=[0.5 * n_c, n_c, 2 * n_c], limit=300, epsabs=0,
                epsrel=1e-10)[0]
J_integral = N0 * np.exp(-W) / integral
assert abs(J_integral / J_sum - 1) < 1e-5

# ---- leading correction 5/(36 W), on wide barriers of growing height
asymptotic = []
for height in (20.0, 40.0, 80.0, 160.0):
    n_wide = 3000.0
    x = np.arange(1, int(4 * n_wide)) / n_wide
    total = np.sum(np.exp(height * (3 * x ** (2 / 3) - 2 * x - 1)) / x ** (2 / 3))
    ratio = n_wide / np.sqrt(height / (3 * pi)) / total
    asymptotic.append((height, height * (1 - ratio)))
    assert abs(height * (1 - ratio) - 5 / 36) < 0.25 / height

# ---- temperature scan of the ratio of the two rates
scan = []
for T in (500.0, 600.0, 700.0, 800.0):
    n_T, W_T = critical(T, sigma0, driving(T))
    r_T = discrete_rate(T, sigma0, driving(T)) / zeldovich_rate(T, sigma0, driving(T))
    scan.append((T, n_T, W_T, r_T, 1 - 5 / (36 * W_T)))
    assert abs(r_T - (1 - 5 / (36 * W_T))) < 0.4 / W_T ** 2

# ---- symmetric (Turnbull-Fisher) rates obey the same detailed balance
links = np.arange(1, M)
J_symmetric = N0 / np.sum(np.exp((g(links) + g(links + 1)) / 2) / attach(links))
assert abs(J_symmetric / J_zel - 1) < 0.05

# ---- time lag of the flux at size M, starting without clusters;
#      unknowns are the shortfalls of the populations from their steady
#      values, divided by those values
A_scaled = A * c_steady[None, :] / c_steady[:, None]
lag = np.linalg.solve(-A_scaled, np.ones(len(sizes)))[-1]
dt = lag / 100
step = expm(A_scaled * dt)
deviation = np.ones(len(sizes))
history = [deviation[-1]]
for _ in range(3000):
    deviation = step @ deviation
    history.append(deviation[-1])
history = np.array(history)
lag_evolved = dt * (history.sum() - 0.5 * (history[0] + history[-1]))
assert abs(lag_evolved / lag - 1) < 2e-3

# ---- sizes of neglected effects
up = discrete_rate(T_work, 1.1 * sigma0, drive0) / J_sum
down = discrete_rate(T_work, 0.9 * sigma0, drive0) / J_sum
r_c = 2 * sigma0 / drive0
cp_loss = delta_cp * (T_melt - T_work - T_work * np.log(T_melt / T_work))
cp_factor = discrete_rate(T_work, sigma0, drive0 - cp_loss) / J_sum

# half spheres on the walls: half the energy and half the surface of a full
# sphere with twice the atoms; only atoms in the wall layer can start one.
# The formula takes the clusters as dilute, but with these parameters they would
# cover more than the whole wall, so the result is formal, not a physical rate
wall_fraction = 6 * vol ** (1 / 3) / edge
half = np.arange(1, int(2 * n_c))
J_wall = wall_fraction * N0 / np.sum(np.exp(g(2 * half) / 2) / (attach(2 * half) / 2))
wall_factor = J_wall / J_sum
wall_estimate = wall_fraction * np.exp(W / 2) / np.sqrt(2)
assert abs(wall_factor / wall_estimate - 1) < 0.05

waiting = 1 / (J_sum * edge ** 3)
speed = vol ** (1 / 3) * jump * (1 - np.exp(-vol * drive0 / (kB * T_work)))
big = 1e9
speed_big = (vol / (4 * pi * radius(big) ** 2)
             * (attach(big) - attach(big - 1) * np.exp(g(big) - g(big - 1))))
assert abs(speed_big / speed - 1) < 0.02
half_width = 1 / (np.sqrt(pi) * Z)

# ---- printed numbers
print(f"temperature, melting point: {T_work:.0f} K, {T_melt:.0f} K")
print(f"latent heat: {latent/1e9:.2f} GJ/m^3")
print(f"interface energy: {sigma0:.3f} J/m^2")
print(f"atomic volume: {vol*1e27:.3f} nm^3")
print(f"jump rate per surface site: {jump:.1e} 1/s")
print(f"cell edge: {edge*1e9:.0f} nm")
print(f"thermal energy kT: {kB*T_work/eV:.5f} eV")
print(f"driving force per volume: {drive0/1e9:.4f} GJ/m^3")
print(f"driving force per atom: {vol*drive0/eV:.5f} eV")
print(f"critical radius: {r_c*1e9:.4f} nm")
print(f"critical size n*: {n_c:.2f} atoms")
print(f"barrier: {W*kB*T_work/eV:.4f} eV")
print(f"barrier over kT, W: {W:.3f}")
print(f"Z from formula: {Z:.6f}")
print(f"Z from numerical curvature: {Z_numeric:.6f}")
print(f"attachment rate at n*: {attach(n_c):.4e} 1/s")
print(f"removal size M: {M} atoms")
print(f"Zeldovich rate: {J_zel:.5e} 1/(m^3 s)")
print(f"Becker-Doring sum: {J_sum:.5e} 1/(m^3 s)")
print(f"master-equation rate: {J_master:.5e} 1/(m^3 s)")
print(f"sum / Zeldovich: {J_sum/J_zel:.5f}")
print(f"1 - 5/(36 W): {1-5/(36*W):.5f}")
print(f"|integral / sum - 1|: {abs(J_integral/J_sum-1):.1e}")
print(f"symmetric-rate sum / Zeldovich: {J_symmetric/J_zel:.5f}")
print(f"occupation y(n*), master equation: {occupation:.4f}")
print(f"occupation y(n*), formula: {occupation_formula:.4f}")
print(f"parabolic width within kT of top: {2*half_width:.1f} atoms")
print(f"true drop at lower edge: {W-g(n_c-half_width):.3f} kT")
print(f"true drop at upper edge: {W-g(n_c+half_width):.3f} kT")
for height, value in asymptotic:
    print(f"wide barrier W={height:.0f}: W(1-ratio) = {value:.5f}")
print(f"limit 5/36: {5/36:.5f}")
print("scan: T (K), n*, W, sum/Zeldovich, 1-5/(36W)")
for row in scan:
    print("  {:.0f}  {:.2f}  {:.3f}  {:.5f}  {:.5f}".format(*row))
print(f"waiting time per nucleus in cell: {waiting*1e9:.3f} ns")
print(f"time lag at size M, linear solve: {lag*1e9:.3f} ns")
print(f"time lag at size M, time evolution: {lag_evolved*1e9:.3f} ns")
print(f"growth speed of a large crystal: {speed:.3f} m/s")
print(f"time to grow half the cell edge at this speed: {edge/2/speed*1e9:.2f} ns")
print(f"rate factor, interface energy +10%: {up:.3e}")
print(f"rate factor, interface energy -10%: {down:.3e}")
print(f"Tolman length for 10% at r* (2 delta/r*): {0.05*r_c*1e9:.4f} nm")
print(f"assumed heat-capacity difference: {delta_cp/1e6:.2f} MJ/(m^3 K)")
print(f"driving force lost to it: {100*cp_loss/drive0:.2f} %")
print(f"rate factor from it: {cp_factor:.3e}")
print(f"fraction of atoms in wall layer: {wall_fraction:.4f}")
print(f"formal dilute-cluster wall rate / bulk rate, 90 degrees: {wall_factor:.2f}")
print(f"same from Zeldovich estimate: {wall_estimate:.2f}")
print(f"G(1)/kT: {g(1):.3f}")
print(f"monomer normalization factor: {np.exp(g(1)):.3f}")
print("all tests passed")
```

Output:

```
temperature, melting point: 700 K, 900 K
latent heat: 0.50 GJ/m^3
interface energy: 0.050 J/m^2
atomic volume: 0.030 nm^3
jump rate per surface site: 1.0e+10 1/s
cell edge: 20 nm
thermal energy kT: 0.06032 eV
driving force per volume: 0.1111 GJ/m^3
driving force per atom: 0.02081 eV
critical radius: 0.9000 nm
critical size n*: 101.79 atoms
barrier: 1.0588 eV
barrier over kT, W: 17.553
Z from formula: 0.013408
Z from numerical curvature: 0.013408
attachment rate at n*: 1.0543e+12 1/s
removal size M: 407 atoms
Zeldovich rate: 1.12154e+31 1/(m^3 s)
Becker-Doring sum: 1.11212e+31 1/(m^3 s)
master-equation rate: 1.11212e+31 1/(m^3 s)
sum / Zeldovich: 0.99161
1 - 5/(36 W): 0.99209
|integral / sum - 1|: 7.5e-10
symmetric-rate sum / Zeldovich: 0.98819
occupation y(n*), master equation: 0.4800
occupation y(n*), formula: 0.4808
parabolic width within kT of top: 84.2 atoms
true drop at lower edge: 1.246 kT
true drop at upper edge: 0.851 kT
wide barrier W=20: W(1-ratio) = 0.14615
wide barrier W=40: W(1-ratio) = 0.14230
wide barrier W=80: W(1-ratio) = 0.14055
wide barrier W=160: W(1-ratio) = 0.13971
limit 5/36: 0.13889
scan: T (K), n*, W, sum/Zeldovich, 1-5/(36W)
  500  12.72  6.144  0.97503  0.97739
  600  30.16  9.102  0.98273  0.98474
  700  101.79  17.553  0.99161  0.99209
  800  814.30  61.437  0.99770  0.99774
waiting time per nucleus in cell: 11.240 ns
time lag at size M, linear solve: 3.586 ns
time lag at size M, time evolution: 3.586 ns
growth speed of a large crystal: 0.906 m/s
time to grow half the cell edge at this speed: 11.03 ns
rate factor, interface energy +10%: 3.150e-03
rate factor, interface energy -10%: 1.100e+02
Tolman length for 10% at r* (2 delta/r*): 0.0450 nm
assumed heat-capacity difference: 0.50 MJ/(m^3 K)
driving force lost to it: 10.84 %
rate factor from it: 1.085e-02
fraction of atoms in wall layer: 0.0932
formal dilute-cluster wall rate / bulk rate, 90 degrees: 423.07
same from Zeldovich estimate: 427.23
G(1)/kT: 2.071
monomer normalization factor: 7.930
all tests passed
```
